# Carrier lifetime and small-signal lifetime under Auger recombination: test program

```python
# Result under test: for Auger recombination R = C n^3 the small-signal
# lifetime 1/(dR/dn) is one third of the carrier lifetime n/R.
# n: excess pair density (cm^-3); C: summed Auger coefficient (cm^6/s);
# G: generation rate (cm^-3 s^-1); m = (n/R)/(small-signal lifetime).
# Decay times are measured on numerical solutions of dn/dt = G - R(n).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

C_ELECTRON = 6e-31
C_HOLE = 4e-31
C_SUM = C_ELECTRON + C_HOLE
BIAS_DENSITY = 1e18


def auger_rate(excess, donors=0.0):
    electrons, holes = donors + excess, excess
    return (C_ELECTRON*electrons + C_HOLE*holes)*electrons*holes


def evolve(rate, generation, start, duration):
    solution = solve_ivp(lambda t, y: [generation - rate(y[0])],
                         (0.0, duration), [start], method="DOP853",
                         rtol=1e-12, atol=1e5)
    assert solution.success
    return solution.y[0, -1]


def measured_decay_time(rate, density, step=1e-4):
    """Decay time of a small change; both signs cancel the first error."""
    generation = rate(density)
    duration = 0.2*density/generation
    decay_rates = []
    for sign in (1, -1):
        change = sign*step*density
        final = evolve(rate, generation, density + change, duration)
        decay_rates.append(np.log(change/(final - density))/duration)
    return 1/np.mean(decay_rates)


def close(value, expected, tolerance):
    assert abs(value/expected - 1) < tolerance, (value, expected)


# Small-signal decay at several densities
for density in (3e17, 1e18, 3e18):
    close(measured_decay_time(auger_rate, density),
          1/(3*C_SUM*density**2), 1e-5)

bias_rate = auger_rate(BIAS_DENSITY)
carrier_lifetime = BIAS_DENSITY/bias_rate
small_lifetime = measured_decay_time(auger_rate, BIAS_DENSITY)
print(f"Auger coefficient C = {C_SUM:.2e} cm^6/s")
print(f"electron part = {C_ELECTRON:.1e}, hole part = {C_HOLE:.1e} cm^6/s")
print(f"bias density n = {BIAS_DENSITY:.2e} cm^-3")
print(f"recombination rate R = {bias_rate:.3e} cm^-3 s^-1")
print(f"carrier lifetime n/R = {carrier_lifetime*1e9:.1f} ns")
print(f"measured small-signal lifetime = {small_lifetime*1e9:.1f} ns")
print(f"ratio of the two = {carrier_lifetime/small_lifetime:.5f}")
wrong_coefficient = 1/(BIAS_DENSITY**2*small_lifetime)
print(f"C wrongly inferred = {wrong_coefficient:.3e} cm^6/s")

# Loss per pair and its change with density: the two parts of the slope
h = 1e-5*BIAS_DENSITY
loss_per_pair = bias_rate/BIAS_DENSITY
loss_slope = (auger_rate(BIAS_DENSITY+h)/(BIAS_DENSITY+h)
              - auger_rate(BIAS_DENSITY-h)/(BIAS_DENSITY-h))/(2*h)
population_part = BIAS_DENSITY*loss_slope
close(population_part, 2*C_SUM*BIAS_DENSITY**2, 1e-7)
close(loss_per_pair + population_part, 1/small_lifetime, 1e-5)
print(f"loss of added pairs at old rate = {loss_per_pair:.3e} s^-1")
print(f"faster loss of population = {population_part:.3e} s^-1")

# Steady-state slope found by solving G = R(n)
shift = 1e-4
steady = [brentq(lambda n: auger_rate(n)/(bias_rate*f) - 1, 1e17, 1e19)
          for f in (1 - shift, 1 + shift)]
steady_slope = (steady[1] - steady[0])/(2*shift*bias_rate)
close(steady_slope, carrier_lifetime/3, 1e-6)
print(f"steady-state slope dn/dG = {steady_slope*1e9:.1f} ns")


def modulation_response(frequency):
    """Complex density response, relative to the steady-state slope."""
    depth, omega, period = 1e-3, 2*np.pi*frequency, 1/frequency
    settle = (int(np.ceil(15*small_lifetime/period)) + 1)*period
    times = settle + np.arange(64)*period/64
    solution = solve_ivp(
        lambda t, y: [bias_rate*(1 + depth*np.cos(omega*t))
                      - auger_rate(y[0])],
        (0, settle + period), [BIAS_DENSITY], method="DOP853",
        t_eval=times, rtol=1e-11, atol=1e5, max_step=period/40)
    assert solution.success
    amplitude = 2*np.mean(solution.y[0]*np.exp(-1j*omega*times))
    return amplitude/(depth*bias_rate*steady_slope)


true_corner = 3*C_SUM*BIAS_DENSITY**2/(2*np.pi)
naive_corner = 1/(2*np.pi*carrier_lifetime)
for label, frequency in (("true", true_corner), ("naive", naive_corner)):
    response = modulation_response(frequency)
    expected = 1/(1 + 1j*frequency/true_corner)
    assert abs(response - expected) < 1e-4
    print(f"{label} corner {frequency/1e3:.1f} kHz: response "
          f"{abs(response):.4f}, lag {-np.degrees(np.angle(response)):.2f} deg")

# Finite steps
for step in (0.1, -0.1):
    duration = 1e-4*carrier_lifetime
    final = evolve(auger_rate, bias_rate, BIAS_DENSITY*(1+step), duration)
    speed = np.log(step*BIAS_DENSITY/(final-BIAS_DENSITY))/duration
    relative_speed = speed*carrier_lifetime/3
    close(relative_speed, 1 + step + step**2/3, 1e-3)
    print(f"step {step:+.0%}: initial decay rate / small-signal rate = "
          f"{relative_speed:.3f}")

# Bias switched off
early = 1e-4*carrier_lifetime
early_density = evolve(auger_rate, 0, BIAS_DENSITY, early)
initial_time = early/np.log(BIAS_DENSITY/early_density)
close(initial_time, carrier_lifetime, 1e-3)
print(f"switch-off: initial decay time = {initial_time*1e9:.1f} ns")
for x in (1.5, (np.e**2 - 1)/2):
    free = evolve(auger_rate, 0, BIAS_DENSITY, x*carrier_lifetime)
    upper = evolve(auger_rate, 0, BIAS_DENSITY*(1+1e-4), x*carrier_lifetime)
    lower = evolve(auger_rate, 0, BIAS_DENSITY*(1-1e-4), x*carrier_lifetime)
    difference = (upper-lower)/(2e-4*BIAS_DENSITY)
    close(free/BIAS_DENSITY, (1 + 2*x)**-0.5, 1e-8)
    close(difference, (1 + 2*x)**-1.5, 1e-6)
    print(f"switch-off after {x*carrier_lifetime*1e9:.0f} ns: density "
          f"fraction {free/BIAS_DENSITY:.4f}, difference {difference:.4f}")

# Doped material, full rate including thermal ionisation
mp.mp.dps = 40
INTRINSIC = 1e10
donors = 1e16


def full_doped_rate(excess):
    electrons = mp.mpf(donors) + excess
    holes = mp.mpf(INTRINSIC)**2/donors + excess
    return ((C_ELECTRON*electrons + C_HOLE*holes)
            * (electrons*holes - mp.mpf(INTRINSIC)**2))


print(f"doped example: donor density N = {donors:.1e} cm^-3")
for x in (0.001, 0.1, 1, 10, 100, 1000):
    excess = mp.mpf(x)*donors
    h = excess*mp.mpf("1e-10")
    slope = (full_doped_rate(excess+h)-full_doped_rate(excess-h))/(2*h)
    m = float(excess*slope/full_doped_rate(excess))
    formula = 1 + x/(1+x) + C_SUM*x/(C_ELECTRON + C_SUM*x)
    close(m, formula, 1e-7)
    if x == 0.001:
        assert abs(m - 1) < 0.003
    if x == 1000:
        close(3-m, (1 + C_ELECTRON/C_SUM)/x, 2e-3)
    print(f"  n/N = {x:g}: lifetime ratio m = {m:.4f}")

# Recombination rate recovered by integrating measured decay rates
nodes, weights = np.polynomial.legendre.leggauss(4)
for doping in (0.0, 5e17):
    def local_rate(n, doping=doping):
        return auger_rate(n, doping)
    densities = BIAS_DENSITY*(nodes+1)/2
    inverse_times = [1/measured_decay_time(local_rate, n) for n in densities]
    recovered = BIAS_DENSITY/2*np.dot(weights, inverse_times)
    close(recovered, local_rate(BIAS_DENSITY), 2e-5)
    naive = BIAS_DENSITY/measured_decay_time(local_rate, BIAS_DENSITY)
    print(f"N = {doping:.1e} cm^-3: integrated R = {recovered:.3e}, "
          f"naive R = {naive:.3e} cm^-3 s^-1")

# Neglected recombination effects, rough silicon parameters
radiative_b, defect_time = 5e-15, 1e-3
surface_speed, thickness = 10.0, 50e-4
wafer_donors, density_power = 1e15, 0.1
linear_a = 1/defect_time + 2*surface_speed/thickness


def other_channels(n):
    return linear_a*n + radiative_b*n**2


def varying_auger(n, doping=0.0):
    return auger_rate(n, doping)*(n/BIAS_DENSITY)**(-density_power)


models = {
    "linear and radiative loss": lambda n: auger_rate(n) + other_channels(n),
    "doping": lambda n: auger_rate(n, wafer_donors),
    "density-dependent C": varying_auger,
    "all of these": lambda n: (varying_auger(n, wafer_donors)
                               + linear_a*n
                               + radiative_b*n*(n + wafer_donors))}
print(f"defect lifetime {defect_time*1e3:.1f} ms, surface speed "
      f"{surface_speed:.0f} cm/s, thickness {thickness*1e4:.0f} um")
print(f"radiative B = {radiative_b:.1e} cm^3/s, "
      f"wafer donors = {wafer_donors:.1e} cm^-3")
print(f"C varies as n^(-s), s = {density_power:.2f}")
ratios = {}
for label, model in models.items():
    time = measured_decay_time(model, BIAS_DENSITY)
    ratios[label] = BIAS_DENSITY/model(BIAS_DENSITY)/time
    print(f"  {label}: m = {ratios[label]:.4f}, "
          f"small-signal lifetime = {time*1e9:.1f} ns")
bn, cn2 = radiative_b*BIAS_DENSITY, C_SUM*BIAS_DENSITY**2
close(ratios["linear and radiative loss"],
      (linear_a + 2*bn + 3*cn2)/(linear_a + bn + cn2), 1e-5)
close(ratios["density-dependent C"], 3-density_power, 1e-5)

# Departure from Boltzmann statistics
temperature = 300.0
print(f"temperature = {temperature:.0f} K")
for carrier, mass in (("electrons", 1.09), ("holes", 1.15)):
    states = 2*(2*np.pi*mass*const.m_e*const.k*temperature
                / const.h**2)**1.5*1e-6

    def fermi_density(eta):
        integral = quad(lambda x: np.sqrt(x)/(1+np.exp(x-eta)), 0, 60,
                        epsabs=1e-12, epsrel=1e-10, limit=200)[0]
        return states*2/np.sqrt(np.pi)*integral
    eta = brentq(lambda e: fermi_density(e)/BIAS_DENSITY - 1, -8, 1)
    departure = states*np.exp(eta)/BIAS_DENSITY - 1
    close(departure, BIAS_DENSITY/(2**1.5*states), 0.03)
    print(f"{carrier}: mass {mass:.2f} m0, band density {states:.2e} cm^-3, "
          f"Boltzmann error {departure*100:.2f} %")
print(f"thermal ionisation / Auger = {(INTRINSIC/BIAS_DENSITY)**2:.1e} "
      f"(ni = {INTRINSIC:.0e} cm^-3)")

# Optical bias pulse: settling, uneven absorption and heating
pulse, wavelength = 10e-6, 1064e-9
band_absorption, free_absorption, heat_capacity = 10.0, 7.0, 1.65
settled = evolve(auger_rate, bias_rate, 0.0, pulse)/BIAS_DENSITY
assert abs(settled - 1) < 1e-8
photon_energy = const.h*const.c/wavelength
irradiance = bias_rate*photon_energy/band_absorption
heat_power = bias_rate*photon_energy*(1 + free_absorption/band_absorption)
unevenness = 1-np.exp(-(band_absorption+free_absorption)*thickness)
density_unevenness = 1-(1-unevenness)**(1/3)
print(f"pulse {pulse*1e6:.0f} us at {wavelength*1e9:.0f} nm; final density / "
      f"steady density = {settled:.6f}")
print(f"absorption: band {band_absorption:.0f}, free-carrier "
      f"{free_absorption:.0f} cm^-1")
print(f"irradiance inside slab = {irradiance/1e3:.1f} kW/cm^2")
print(f"front-to-back drop: generation {unevenness*100:.1f} %, "
      f"density without diffusion {density_unevenness*100:.1f} %")
print(f"heat capacity {heat_capacity:.2f} J/(cm^3 K); upper heating "
      f"estimate {heat_power*pulse/heat_capacity:.2f} K per pulse")

print("finished without a failed check")
```

Output:

```
Auger coefficient C = 1.00e-30 cm^6/s
electron part = 6.0e-31, hole part = 4.0e-31 cm^6/s
bias density n = 1.00e+18 cm^-3
recombination rate R = 1.000e+24 cm^-3 s^-1
carrier lifetime n/R = 1000.0 ns
measured small-signal lifetime = 333.3 ns
ratio of the two = 3.00000
C wrongly inferred = 3.000e-30 cm^6/s
loss of added pairs at old rate = 1.000e+06 s^-1
faster loss of population = 2.000e+06 s^-1
steady-state slope dn/dG = 333.3 ns
true corner 477.5 kHz: response 0.7071, lag 45.00 deg
naive corner 159.2 kHz: response 0.9487, lag 18.43 deg
step +10%: initial decay rate / small-signal rate = 1.103
step -10%: initial decay rate / small-signal rate = 0.903
switch-off: initial decay time = 1000.1 ns
switch-off after 1500 ns: density fraction 0.5000, difference 0.1250
switch-off after 3195 ns: density fraction 0.3679, difference 0.0498
doped example: donor density N = 1.0e+16 cm^-3
  n/N = 0.001: lifetime ratio m = 1.0027
  n/N = 0.1: lifetime ratio m = 1.2338
  n/N = 1: lifetime ratio m = 2.1250
  n/N = 10: lifetime ratio m = 2.8525
  n/N = 100: lifetime ratio m = 2.9841
  n/N = 1000: lifetime ratio m = 2.9984
N = 0.0e+00 cm^-3: integrated R = 1.000e+24, naive R = 3.000e+24 cm^-3 s^-1
N = 5.0e+17 cm^-3: integrated R = 1.950e+24, naive R = 4.750e+24 cm^-3 s^-1
defect lifetime 1.0 ms, surface speed 10 cm/s, thickness 50 um
radiative B = 5.0e-15 cm^3/s, wafer donors = 1.0e+15 cm^-3
C varies as n^(-s), s = 0.10
  linear and radiative loss: m = 2.9851, small-signal lifetime = 331.7 ns
  doping: m = 2.9984, small-signal lifetime = 333.0 ns
  density-dependent C: m = 2.9000, small-signal lifetime = 344.8 ns
  all of these: m = 2.8846, small-signal lifetime = 342.7 ns
temperature = 300 K
electrons: mass 1.09 m0, band density 2.86e+19 cm^-3, Boltzmann error 1.25 %
holes: mass 1.15 m0, band density 3.09e+19 cm^-3, Boltzmann error 1.15 %
thermal ionisation / Auger = 1.0e-16 (ni = 1e+10 cm^-3)
pulse 10 us at 1064 nm; final density / steady density = 1.000000
absorption: band 10, free-carrier 7 cm^-1
irradiance inside slab = 18.7 kW/cm^2
front-to-back drop: generation 8.1 %, density without diffusion 2.8 %
heat capacity 1.65 J/(cm^3 K); upper heating estimate 1.92 K per pulse
finished without a failed check
```
